# Handedness of a Tris-Chelate from Cartesian Coordinates: verification in Python

```python
"""Handedness of a tris-chelate from Cartesian coordinates.

Each ligand i has donors a_i, b_i and donor-donor vector u_i = b_i - a_i.
Result under test: for two ligands the product
    H = (u_i . u_j) * [(u_i x u_j) . (a_i - a_j)]
is positive for a right-handed pair of skew lines (Delta), negative for a
left-handed pair (Lambda), and independent of labels and of the frame.
chi = H / (|u_i| |u_j|)**2.5 is its dimensionless form.
R: metal-donor distance; bite: donor-metal-donor angle; twist: rotation of
the upper donor triangle against the lower one about the threefold axis.
Lengths are in angstrom unless a name says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize
from scipy.sparse.csgraph import connected_components
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
THRESHOLD = 0.01
FIRST, SECOND = [0, 0, 1], [1, 2, 2]


def skew_factors(line1, line2):
    """Scalar and triple product; each line is an array (..., 2 points, 3)."""
    u1 = line1[..., 1, :] - line1[..., 0, :]
    u2 = line2[..., 1, :] - line2[..., 0, :]
    offset = line1[..., 0, :] - line2[..., 0, :]
    return (u1 * u2).sum(-1), (np.cross(u1, u2) * offset).sum(-1)


def chi_values(ligands):
    """Three chi values; ligands has shape (..., 3 ligands, 2 donors, 3)."""
    dot, triple = skew_factors(ligands[..., FIRST, :, :],
                               ligands[..., SECOND, :, :])
    length = np.linalg.norm(ligands[..., 1, :] - ligands[..., 0, :], axis=-1)
    return dot * triple / (length[..., FIRST] * length[..., SECOND])**2.5


def assign(ligands):
    chi = chi_values(ligands)
    if np.all(chi > THRESHOLD):
        return "Delta"
    if np.all(chi < -THRESHOLD):
        return "Lambda"
    return "undetermined"


def propeller(R, bite, twist):
    """Donors of a threefold propeller about z, angles in radians."""
    rho = R * np.cos(bite / 2) / np.cos(twist / 2)
    h = np.sqrt(R**2 - rho**2)
    out = []
    for k in range(3):
        phi = 2 * np.pi * k / 3
        lo, hi = phi - twist / 2, phi + twist / 2
        out.append([[rho * np.cos(lo), rho * np.sin(lo), -h],
                    [rho * np.cos(hi), rho * np.sin(hi), h]])
    return np.array(out)


def find_ligands(symbols, xyz):
    """Donor pairs from the bond graph left after removal of the metal."""
    metal = xyz[symbols == "Al"][0]
    rest = xyz[symbols != "Al"]
    distance = np.linalg.norm(rest[:, None] - rest[None], axis=-1)
    number, label = connected_components(distance < 1.7, directed=False)
    bound = np.linalg.norm(rest - metal, axis=1) < 2.3
    pairs = [rest[(label == n) & bound] for n in range(number)]
    assert number == 3 and all(len(p) == 2 for p in pairs)
    return np.array(pairs)


def random_rotation():
    return Rotation.from_quat(rng.normal(size=4)).as_matrix()


# Sign convention: axis and numerical tangent of an actual helix.
for trial in range(200):
    hand = rng.choice([-1, 1])
    radius, pitch = rng.uniform(0.3, 3, 2)
    t0, step = rng.uniform(0, 6), 1e-4
    curve = lambda t: np.array([radius * np.cos(t), radius * np.sin(t),
                                hand * pitch * t])
    tangent = (curve(t0 + step) - curve(t0 - step)) / (2 * step)
    axis_line = np.array([[0, 0, -1.0], [0, 0, 1.0]])
    tangent_line = np.array([curve(t0), curve(t0) + tangent])
    Q = random_rotation()
    dot, triple = skew_factors(axis_line @ Q.T, tangent_line @ Q.T)
    assert np.sign(dot * triple) == hand

# Threefold formula and propeller sense, compared with explicit coordinates.
for trial in range(500):
    R, bite = rng.uniform(1.5, 2.5), np.radians(rng.uniform(65, 105))
    twist = bite * rng.uniform(-0.98, 0.98)
    lig = propeller(R, bite, twist)
    rho = R * np.cos(bite / 2) / np.cos(twist / 2)
    b, t = 2 * np.sqrt(R**2 - rho**2), 2 * rho * np.sin(twist / 2)
    c = R * np.cos(bite / 2)
    dot, triple = skew_factors(lig[FIRST], lig[SECOND])
    assert np.allclose(dot * triple, 3*b*c*t*(b*b - t*t/2), atol=1e-9)
    low, high = lig[0]
    turn = np.arctan2(low[0]*high[1] - low[1]*high[0], low[:2] @ high[:2])
    sense = np.sign(turn * (high[2] - low[2]))
    assert np.all(np.sign(dot * triple) == sense * np.sign(b*b - t*t/2))
    cosine = np.sum((high - lig[0, 0]) * (high - low)) / (2 * R**2)
    assert np.isclose(cosine, 1 - np.cos(bite))
assert np.allclose(chi_values(propeller(1.9, np.radians(80), 0.0)), 0)

# All pairings of the six donors of a regular octahedron.
sites = np.vstack([np.eye(3), -np.eye(3)])
matchings = {frozenset(frozenset(p[2*i:2*i + 2]) for i in range(3))
             for p in itertools.permutations(range(6))}
counts = {"Delta": 0, "Lambda": 0, "zero": 0}
for matching in matchings:
    pairs = [sorted(pair) for pair in matching]
    has_trans = any(q - p == 3 for p, q in pairs)
    lig = sites[np.array(pairs)]
    if has_trans:
        assert np.allclose(chi_values(lig), 0)
        counts["zero"] += 1
    else:
        assert np.allclose(np.abs(chi_values(lig)), 2**-1.5)
        counts[assign(lig)] += 1
assert counts == {"Delta": 4, "Lambda": 4, "zero": 7}

# Sufficient displacement margin around a regular octahedron with R = 1.
ideal = propeller(1.0, np.pi / 2, np.pi / 3)
dot0, triple0 = skew_factors(ideal[0], ideal[1])
assert np.isclose(dot0, 1) and np.isclose(triple0, 2)
edge = np.linalg.norm(ideal[0, 1] - ideal[0, 0])
gap = np.linalg.norm(ideal[0].mean(0) - ideal[1].mean(0))
margin_dot = (np.sqrt(3) - np.sqrt(2)) / 2
margin_triple = brentq(lambda x: (edge + 2*x)**2 * (gap + 2*x)
                       - edge**2 * gap - triple0, 0, 1)
margin = min(margin_dot, margin_triple)


def worst_factor(which, x):
    """Smallest factor found when four donors each move by x."""
    def value(v):
        d = v.reshape(2, 2, 3)
        d = x * d / np.linalg.norm(d, axis=-1, keepdims=True)
        return skew_factors(ideal[0] + d[0], ideal[1] + d[1])[which]
    return min(minimize(value, rng.normal(size=12)).fun for _ in range(8))


worst_dot, worst_triple = worst_factor(0, margin), worst_factor(1, margin)
assert worst_dot > 0 and worst_triple > 0
assert worst_factor(0, 1.5 * margin) < 0

# Worked example: shuffled chelate-ring skeletons in a general orientation.
R, bite_deg, twist_deg = 1.90, 92.0, 62.0
bite, twist = np.radians([bite_deg, twist_deg])
model = propeller(R, bite, twist)
symbols, atoms = ["Al"], [np.zeros(3)]
for first, second in model:
    middle = (first + second) / 2
    out = middle / np.linalg.norm(middle)
    along = (second - first) / np.linalg.norm(second - first)
    symbols += ["O", "O", "C", "C", "C"]
    atoms += [first, second, middle + 1.27*out - 1.22*along,
              middle + 1.27*out + 1.22*along, middle + 1.95*out]
turned = Rotation.from_euler("xyz", [25, 40, 70], degrees=True).as_matrix()
xyz = np.round(np.array(atoms) @ turned.T, 3)
symbols = np.array(symbols)
order = rng.permutation(len(xyz))
ligands = find_ligands(symbols[order], xyz[order])
dots, triples = skew_factors(ligands[FIRST], ligands[SECOND])
chi = chi_values(ligands)
assert assign(ligands) == "Delta"
for trial in range(50):
    order = rng.permutation(len(xyz))
    moved = xyz[order] @ random_rotation().T + rng.normal(size=3)
    assert assign(find_ligands(symbols[order], moved)) == "Delta"
    assert assign(find_ligands(symbols[order], -moved)) == "Lambda"

# Distance and angle of the lines by least squares, then the identity.
line_distance, line_angle = [], []
for i, j in zip(FIRST, SECOND):
    ui, uj = ligands[i, 1] - ligands[i, 0], ligands[j, 1] - ligands[j, 0]
    system, offset = np.column_stack([ui, -uj]), ligands[j, 0] - ligands[i, 0]
    solution = np.linalg.lstsq(system, offset, rcond=None)[0]
    line_distance.append(np.linalg.norm(system @ solution - offset))
    cosine = abs(ui @ uj) / np.linalg.norm(ui) / np.linalg.norm(uj)
    line_angle.append(np.arccos(cosine))
line_distance, line_angle = np.array(line_distance), np.array(line_angle)
lengths = np.linalg.norm(ligands[:, 1] - ligands[:, 0], axis=1)
scaled = np.abs(dots * triples) / (lengths[FIRST] * lengths[SECOND])**2
assert np.allclose(scaled, line_distance * np.sin(2 * line_angle) / 2)

# All relabellings, with new frames, on an irregular structure.
irregular = ligands + rng.normal(scale=0.08, size=ligands.shape)
reference, deviation, relabellings = np.sort(chi_values(irregular)), 0.0, 0
for perm in itertools.permutations(range(3)):
    for flips in itertools.product([False, True], repeat=3):
        new = np.array([irregular[p][::-1] if f else irregular[p]
                        for p, f in zip(perm, flips)])
        new = 1.7 * new @ random_rotation().T + rng.normal(size=3)
        values = np.sort(chi_values(new))
        deviation = max(deviation, np.max(np.abs(values - reference)))
        mirror = np.sort(-chi_values(new * np.array([1, 1, -1])))
        assert np.allclose(mirror, reference, atol=1e-11)
        relabellings += 1
assert relabellings == 48 and deviation < 1e-11

# Twist at which the pair rule turns against the propeller sense.
k_bite = np.cos(bite / 2)**2
twist_formula = 2 * np.arccos(np.sqrt(3 * k_bite / (2 + k_bite)))
twist_root = brentq(lambda x: skew_factors(*propeller(R, bite, x)[:2])[0],
                    np.radians(60), bite * 0.999)
assert np.isclose(twist_root, twist_formula, atol=1e-9)
chi_beyond = chi_values(propeller(R, bite, np.radians(86)))[0]
assert chi_beyond < 0
shift = np.max(np.linalg.norm(model - R * ideal, axis=-1))
assert shift < margin * R

# Thermal displacement of an oxygen oscillator, checked by a level sum.
T_hot, wavenumber = 420.0, 200.0
omega = 2 * np.pi * const.c * 100 * wavenumber
mass = 16 * const.atomic_mass
ratio = const.hbar * omega / (const.k * T_hot)
variance = const.hbar / (2 * mass * omega) / np.tanh(ratio / 2)
levels = np.arange(400)
weights = np.exp(-ratio * levels)
level_sum = const.hbar / (mass * omega) * np.sum(
    (levels + 0.5) * weights) / weights.sum()
assert np.isclose(variance / level_sum, 1, rtol=1e-10)
sigma_thermal = np.sqrt(variance) * 1e10
samples, snapshots = 100000, []
for sigma in [sigma_thermal, 0.30, 0.50]:
    values = chi_values(ligands + rng.normal(scale=sigma,
                                             size=(samples, 3, 2, 3)))
    right = np.mean(np.all(values > THRESHOLD, axis=1))
    left = np.mean(np.all(values < -THRESHOLD, axis=1))
    snapshots.append((sigma, right, left, 1 - right - left))
assert snapshots[0][1] > 0.99 and snapshots[2][1] < snapshots[1][1]


def excess_lifetime(barrier_eV, T):
    """Decay time of enantiomeric excess and one-way rate constant."""
    rate = const.k * T / const.h * np.exp(-barrier_eV * const.e
                                         / (const.k * T))
    return 1 / (2 * rate), rate


life, rate = excess_lifetime(1.2, T_hot)
populations = expm(np.array([[-rate, rate], [rate, -rate]]) * life) @ [1, 0]
assert np.isclose(populations[0] - populations[1], np.exp(-1))

print(f"Inputs: Al-O {R:.2f} A, bite {bite_deg:.0f} deg, "
      f"twist {twist_deg:.0f} deg")
print(f"Threshold on |chi|: {THRESHOLD}")
print("Donor coordinates recovered from shuffled atoms (A), Al at origin:")
for n, pair in enumerate(ligands, 1):
    for name, p in zip("ab", pair):
        print(f"  {name}{n}: {p[0]:8.3f} {p[1]:8.3f} {p[2]:8.3f}")
for n, pair in enumerate(ligands, 1):
    u = pair[1] - pair[0]
    print(f"  u{n}: {u[0]:8.3f} {u[1]:8.3f} {u[2]:8.3f} A, "
          f"length {lengths[n-1]:.4f} A")
for n, (i, j) in enumerate(zip(FIRST, SECOND)):
    print(f"Pair {i+1}{j+1}: dot {dots[n]:.4f} A^2, triple {triples[n]:.4f} "
          f"A^3, H {dots[n]*triples[n]:.3f} A^5, chi {chi[n]:.5f}")
    print(f"  line distance {line_distance[n]:.4f} A, "
          f"angle {np.degrees(line_angle[n]):.2f} deg")
print("Assignment:", assign(ligands), "; inverted structure:",
      assign(-ligands))
print(f"chi of unrounded propeller: {chi_values(model)[0]:.5f}")
print(f"chi of regular octahedron: {chi_values(ideal)[0]:.5f}")
print(f"Relabellings tested: {relabellings}, largest change in chi "
      f"below 1e-11: {deviation < 1e-11}")
print("Octahedral pairings:", len(matchings), counts)
print(f"Pair rule reverses at twist {np.degrees(twist_root):.2f} deg "
      f"for this bite; chi at 86 deg twist {chi_beyond:.5f}")
print(f"Margins x: dot {margin_dot:.4f}, triple {margin_triple:.4f}")
print(f"Worst factors found at smaller margin (R=1): dot {worst_dot:.4f}, "
      f"triple {worst_triple:.4f}")
print(f"Guaranteed donor displacement {margin*R:.3f} A; "
      f"example distortion {shift:.3f} A")
print(f"Oscillator: {wavenumber:.0f} cm^-1, {T_hot:.0f} K, "
      f"rms per coordinate {sigma_thermal:.4f} A")
print(f"Snapshots per displacement size: {samples}")
for sigma, right, left, unclear in snapshots:
    print(f"  rms {sigma:.3f} A: Delta {100*right:.3f} %, Lambda "
          f"{100*left:.3f} %, undetermined {100*unclear:.3f} %")
for barrier, T in [(1.2, 300.0), (1.1, T_hot), (1.2, T_hot), (1.3, T_hot)]:
    tau, k_one = excess_lifetime(barrier, T)
    print(f"Barrier {barrier:.1f} eV, {T:.0f} K: rate {k_one:.3e} s^-1, "
          f"excess decay time {tau:.3e} s")
print("all tests passed")
```

Output:

```
Inputs: Al-O 1.90 A, bite 92 deg, twist 62 deg
Threshold on |chi|: 0.01
Donor coordinates recovered from shuffled atoms (A), Al at origin:
  a1:    0.284    0.053   -1.878
  b1:    0.408    1.847    0.181
  a2:   -0.450   -1.840   -0.149
  b2:    1.839   -0.402    0.257
  a3:   -0.255   -0.099    1.880
  b3:   -1.825    0.441   -0.292
  u1:    0.124    1.794    2.059 A, length 2.7337 A
  u2:    2.289    1.438    0.406 A, length 2.7335 A
  u3:   -1.570    0.540   -2.172 A, length 2.7339 A
Pair 12: dot 3.6996 A^2, triple 13.9796 A^3, H 51.719 A^5, chi 0.33880
  line distance 2.1531 A, angle 60.33 deg
Pair 13: dot -3.6981 A^2, triple -13.9863 A^3, H 51.722 A^5, chi 0.33872
  line distance 2.1535 A, angle 60.34 deg
Pair 23: dot -3.6990 A^2, triple -13.9830 A^3, H 51.724 A^5, chi 0.33879
  line distance 2.1534 A, angle 60.33 deg
Assignment: Delta ; inverted structure: Lambda
chi of unrounded propeller: 0.33883
chi of regular octahedron: 0.35355
Relabellings tested: 48, largest change in chi below 1e-11: True
Octahedral pairings: 15 {'Delta': 4, 'Lambda': 4, 'zero': 7}
Pair rule reverses at twist 80.43 deg for this bite; chi at 86 deg twist -0.12274
Margins x: dot 0.1589, triple 0.1481
Worst factors found at smaller margin (R=1): dot 0.1897, triple 1.0533
Guaranteed donor displacement 0.281 A; example distortion 0.034 A
Oscillator: 200 cm^-1, 420 K, rms per coordinate 0.1264 A
Snapshots per displacement size: 100000
  rms 0.126 A: Delta 100.000 %, Lambda 0.000 %, undetermined 0.000 %
  rms 0.300 A: Delta 96.430 %, Lambda 0.000 %, undetermined 3.570 %
  rms 0.500 A: Delta 74.922 %, Lambda 0.115 %, undetermined 24.963 %
Barrier 1.2 eV, 300 K: rate 4.333e-08 s^-1, excess decay time 1.154e+07 s
Barrier 1.1 eV, 420 K: rate 5.529e-01 s^-1, excess decay time 9.043e-01 s
Barrier 1.2 eV, 420 K: rate 3.489e-02 s^-1, excess decay time 1.433e+01 s
Barrier 1.3 eV, 420 K: rate 2.202e-03 s^-1, excess decay time 2.271e+02 s
all tests passed
```
